# Small Closed Orbits and Interlayer Hopping from a Resistance Peak: test program

```python
"""
Result under test: on the Fermi surface of
    E = hbar^2 (kx^2 + ky^2) / 2m - 2 t cos(kz c)
small closed orbits (contractible on the side of the cylinder) exist only if
the field lies within delta_c of the layers, where
    tan(delta_c) = c (k_max - k_min) / 2,  close to  t kF c / EF.
The minima beside the interlayer resistance peak lie at s_star * delta_c,
where s_star depends on Omega*tau, and this gives t from the peak width.

Symbols: t interlayer hopping (bandwidth 4t), c layer spacing, kF mean radius,
EF = hbar^2 kF^2 / 2m, eta = 2t/EF, psi = kz c, phi azimuth from the field,
delta field angle from the layers, s = delta / (t kF c / EF),
wct = (e B / m) tau, Omega = (e B / m) kF c sqrt(t / EF). Time unit: tau.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import jv


def conductivity(eta, kfc, wct, delta, n_max=10, m_factor=6):
    """Tensor <v_i g_j> in units vF^2 tau, from (1 + L) g = v in Fourier modes
    exp(i m phi + i n psi); modes with |m| > 1 are eliminated block by block."""
    n = np.arange(-n_max, n_max + 1)
    grid = 2 * np.pi * np.arange(64) / 64
    coef = (np.fft.fft(np.sqrt(1 + eta * np.cos(grid))) / 64).real
    diff = n[:, None] - n[None, :]
    radius = kfc * coef[diff % 64]
    radius_slope = 1j * diff * radius
    radius_d = radius * (1j * n)[None, :]
    half = 0.5j * wct * np.cos(delta)
    unit = np.eye(n.size)

    def lower(m):
        return half * ((m - 1) * radius_slope - radius_d)

    def upper(m):
        return half * ((m + 1) * radius_slope + radius_d)

    def diagonal(m):
        return (1 + 1j * m * wct * np.sin(delta)) * unit

    m_max = max(60, int(m_factor * wct * kfc))
    block = diagonal(m_max)
    for m in range(m_max - 1, 0, -1):
        block = diagonal(m) - upper(m) @ np.linalg.solve(block, lower(m + 1))
    mirror = block[::-1, ::-1].conj()      # g is real: (m,n) -> (-m,-n)
    zero = np.zeros_like(block)
    matrix = np.block([[mirror, upper(-1), zero],
                       [lower(0), diagonal(0), upper(0)],
                       [zero, lower(1), block]])
    size = n.size
    v = np.zeros((3, 3 * size), complex)
    v[0, :size] = v[0, 2 * size:] = coef[n % 64] / 2
    v[1, 2 * size:] = coef[n % 64] / 2j
    v[1, :size] = -coef[n % 64] / 2j
    v[2, size + n_max + 1] = 0.5 * kfc * eta / 2j
    v[2, size + n_max - 1] = -0.5 * kfc * eta / 2j
    return (v.conj() @ np.linalg.solve(matrix, v.T)).real


def resistance(ratio, kfc, wct, s, **basis):
    """rho_zz divided by its zero-field value; ratio = t/EF."""
    sigma = conductivity(2 * ratio, kfc, wct, s * ratio * kfc, **basis)
    return np.linalg.inv(sigma)[2, 2] * (ratio * kfc) ** 2 / 2


def flank_minimum(ratio, kfc, wct):
    """Position s of the resistance minimum beside the peak, and its depth."""
    s_grid = np.arange(0.3, 1.45, 0.1)
    rho = np.array([resistance(ratio, kfc, wct, s) for s in s_grid])
    i = int(np.argmin(rho))
    assert 0 < i < len(rho) - 1, "no minimum beside the peak"
    best = minimize_scalar(lambda s: resistance(ratio, kfc, wct, s),
                           bounds=(s_grid[i - 1], s_grid[i + 1]),
                           method="bounded", options={"xatol": 0.004})
    return best.x, best.fun, rho[-1]


def libration_area(s):
    """Phase-space area of librations of psi'' = s - sin(psi)."""
    top = np.pi - np.arcsin(s)

    def kinetic(x):
        return np.cos(x) + s * x - np.cos(top) - s * top

    low = brentq(kinetic, top - 2 * np.pi, np.arcsin(s))
    return quad(lambda x: 2 * np.sqrt(2 * max(kinetic(x), 0.0)), low, top,
                limit=200)[0]


def follow_orbits(eta, kfc, wct, delta, n_phi=240, n_psi=32, t_end=6.0):
    """Integrate orbits backwards in time from a uniform grid on half of the
    surface (the other half follows by inversion)."""
    phi0 = -np.pi / 2 + np.pi * (np.arange(n_phi) + 0.5) / n_phi
    psi0 = 2 * np.pi * (np.arange(n_psi) + 0.5) / n_psi
    phi, psi = [a.ravel() for a in np.meshgrid(phi0, psi0)]
    start = psi.copy()
    sin_d, cos_d = np.sin(delta), np.cos(delta)

    def rates(f, p):
        ck = kfc * np.sqrt(1 + eta * np.cos(p))
        slope = -kfc ** 2 * eta * np.sin(p) / (2 * ck)
        return (-wct * (sin_d + slope * np.cos(f) * cos_d),
                -wct * ck * np.sin(f) * cos_d)

    steps = int(np.ceil(t_end * wct * kfc / 0.5))
    h = t_end / steps
    memory = 0.5 * h * np.sin(psi)
    excursion = np.zeros_like(psi)
    sum_z, sum_x = np.zeros_like(psi), np.zeros_like(psi)
    for j in range(1, steps + 1):
        a1, b1 = rates(phi, psi)
        a2, b2 = rates(phi + h / 2 * a1, psi + h / 2 * b1)
        a3, b3 = rates(phi + h / 2 * a2, psi + h / 2 * b2)
        a4, b4 = rates(phi + h * a3, psi + h * b3)
        phi = phi + h / 6 * (a1 + 2 * a2 + 2 * a3 + a4)
        psi = psi + h / 6 * (b1 + 2 * b2 + 2 * b3 + b4)
        sin_psi = np.sin(psi)
        memory += h * np.exp(-j * h) * sin_psi
        sum_z += sin_psi
        sum_x += np.sqrt(1 + eta * np.cos(psi)) * np.cos(phi)
        np.maximum(excursion, np.abs(psi - start), out=excursion)
    small = excursion < 2 * np.pi
    part = 2 * np.sin(start) * memory
    drift = 0.5 * eta * kfc * sum_z[small].sum() / sum_x[small].sum()
    return part.mean(), part[small].sum() / part.size, small.mean(), drift


# ---- example parameters (rough values for clean layered organic metals) ----
c, kF, mass = 1.5e-9, 3.0e9, 2.0 * const.m_e
t_meV, tau, B, temperature = 1.5, 6e-12, 30.0, 4.2
meV = 1e-3 * const.e
EF = const.hbar ** 2 * kF ** 2 / (2 * mass) / meV
kfc, ratio = kF * c, t_meV / EF
eta = 2 * ratio
wct = const.e * B * tau / mass
omega_tau = wct * kfc * np.sqrt(ratio)
delta_lead = ratio * kfc
delta_exact = np.arctan(kfc * (np.sqrt(1 + eta) - np.sqrt(1 - eta)) / 2)

# ---- threshold angle from a search for maxima of k_B on the surface ----
phi_g = np.linspace(-0.1, 0.1, 41)[:, None]
psi_g = np.linspace(0, 2 * np.pi, 1401)[None, :]


def has_small_orbit(delta, eta_value):
    height = (kfc * np.sqrt(1 + eta_value * np.cos(psi_g)) * np.cos(phi_g)
              + psi_g * np.tan(delta))
    mid = height[1:-1, 1:-1]
    is_top = np.ones(mid.shape, bool)
    for a in (0, 1, 2):
        for b in (0, 1, 2):
            if (a, b) != (1, 1):
                is_top &= mid > height[a:a + mid.shape[0], b:b + mid.shape[1]]
    return bool(is_top.any())


def threshold(eta_value):
    low, high = 0.0, 1.5
    for _ in range(24):
        middle = (low + high) / 2
        if has_small_orbit(middle, eta_value):
            low = middle
        else:
            high = middle
    return low


delta_found = threshold(eta)
assert abs(delta_found / delta_exact - 1) < 1e-3
strong = 0.6                                # strong warping, same formula
strong_formula = np.arctan(
    kfc * (np.sqrt(1 + strong) - np.sqrt(1 - strong)) / 2)
assert abs(threshold(strong) / strong_formula - 1) < 1e-3
assert abs(delta_lead / delta_exact - 1) < 0.01

# ---- Boltzmann solver against the Bessel sum for very weak warping ----
weak, tilt, w_test = 1e-4, np.radians(30), 3.0
solver = conductivity(weak, kfc, w_test, tilt)[2, 2] / ((weak * kfc / 2) ** 2 / 2)
orders = np.arange(-60, 61)
bessel = np.sum(jv(orders, kfc / np.tan(tilt)) ** 2
                / (1 + (orders * w_test * np.sin(tilt)) ** 2))
assert abs(solver / bessel - 1) < 5e-3

# ---- solver and small-orbit properties against integrated orbits ----
s_test = 0.6
delta_test = s_test * delta_lead
sigma_orbit, sigma_small, fraction, drift = follow_orbits(
    eta, kfc, wct, delta_test)
tensor = conductivity(eta, kfc, wct, delta_test)
sigma_solver = tensor[2, 2] / (delta_lead ** 2 / 2)
assert abs(sigma_orbit / sigma_solver - 1) < 0.03
fraction_pendulum = libration_area(s_test) * np.sqrt(ratio) / (2 * np.pi ** 2)
assert abs(fraction / fraction_pendulum - 1) < 0.12   # about 150 grid points
assert abs(drift / np.tan(delta_test) - 1) < 0.03
share = sigma_small / sigma_orbit
assert share > 5 * fraction
sigma_outside = (conductivity(eta, kfc, wct, 1.4 * delta_lead)[2, 2]
                 / (delta_lead ** 2 / 2))

# ---- basis convergence and the shortcut rho_zz = 1/sigma_zz ----
rho_test = resistance(ratio, kfc, wct, s_test)
rho_large = resistance(ratio, kfc, wct, s_test, n_max=14, m_factor=10)
basis_shift = abs(rho_large / rho_test - 1)
assert basis_shift < 0.02
shortcut = (delta_lead ** 2 / 2) / tensor[2, 2] / rho_test - 1

# ---- resistance peak and extraction of t ----
# The positions of the minima are not converged in the Fourier cutoff, which
# hides a steady fall of s_star with Omega*tau. The test curve and the
# calibration share this cutoff, so their errors largely cancel; the extracted
# t is good only to roughly ten percent.
rho_peak = resistance(ratio, kfc, wct, 0.0)
s_min, rho_min, rho_out = flank_minimum(ratio, kfc, wct)
assert rho_peak > rho_min
B_high = 45.0
s_high, _, _ = flank_minimum(ratio, kfc, wct * B_high / B)
delta_min = s_min * delta_lead
t_first = EF * delta_min / kfc
cal_ratio = ratio / 2
cal_omega = np.array([5.0, 7.5])
cal_s = np.array([flank_minimum(cal_ratio, kfc,
                                w / (kfc * np.sqrt(cal_ratio)))[0]
                  for w in cal_omega])
t_found = t_first
for _ in range(30):
    s_star = np.interp(wct * kfc * np.sqrt(t_found / EF), cal_omega, cal_s)
    t_found = t_first / s_star
assert abs(t_found / t_meV - 1) < 0.08
clean = minimize_scalar(lambda s: -s * s * libration_area(s),
                        bounds=(0.3, 0.9), method="bounded").x

# ---- sizes of neglected effects ----
flux_area = 2 * np.pi * const.e * B / const.hbar
scale = np.sqrt(ratio) * kF / c / flux_area
levels_zero = libration_area(1e-9) * scale
levels_min = libration_area(s_min) * scale if s_min < 1 else 0.0
quantum = const.hbar * omega_tau / tau / meV
x = 2 * np.pi ** 2 * const.k * temperature / (quantum * meV)
damping = x / np.sinh(x)
zeeman = const.physical_constants["Bohr magneton"][0] * B / meV
mass_shift = np.sqrt(1.2) - 1               # delta_c scales as 1/v along B

deg = np.degrees
print(f"layer spacing c = {c*1e9:.2f} nm")
print(f"Fermi radius kF = {kF*1e-9:.2f} 1/nm, kF c = {kfc:.2f}")
print(f"mass = {mass/const.m_e:.1f} m_e, EF = {EF:.1f} meV")
print(f"hopping t = {t_meV:.2f} meV, bandwidth 4t = {4*t_meV:.1f} meV")
print(f"t/EF = {ratio:.5f}, eta = {eta:.5f}")
print(f"tau = {tau*1e12:.1f} ps, B = {B:.0f} T, omega_c tau = {wct:.2f}")
print(f"Omega tau = {omega_tau:.2f}")
print(f"delta_c, t kF c/EF = {delta_lead:.5f} rad = {deg(delta_lead):.3f} deg")
print(f"delta_c, exact formula = {deg(delta_exact):.4f} deg")
print(f"delta_c, found on surface = {deg(delta_found):.4f} deg")
print(f"full range 2 delta_c = {2*deg(delta_lead):.3f} deg")
print(f"strong warping eta = {strong}: formula {deg(strong_formula):.2f} deg,"
      f" found {deg(threshold(strong)):.2f} deg")
print(f"weak-warping sigma_zz/sigma_0: solver {solver:.5f}, Bessel {bessel:.5f}")
print(f"test tilt s = {s_test}: delta = {deg(delta_test):.3f} deg")
print(f"  sigma_zz/sigma_0: solver {sigma_solver:.5f}, orbits {sigma_orbit:.5f}")
print(f"  surface on small orbits: counted {100*fraction:.2f} %,"
      f" pendulum {100*fraction_pendulum:.2f} %")
print(f"  mean vz/vx on small orbits {drift:.5f}, tan(delta)"
      f" {np.tan(delta_test):.5f}")
print(f"  share of sigma_zz from small orbits = {100*share:.1f} %")
print(f"  sigma_zz/sigma_0 without them = {sigma_orbit-sigma_small:.5f}")
print(f"  sigma_zz/sigma_0 at s = 1.4 = {sigma_outside:.5f}")
print(f"rho_zz/rho_0 at delta = 0: {rho_peak:.2f}")
print(f"rho_zz/rho_0 at the side minimum: {rho_min:.2f}")
print(f"rho_zz/rho_0 at s = 1.4: {rho_out:.2f}")
print(f"side minimum (not converged in cutoff) at {B:.0f} T: s = {s_min:.3f},"
      f" delta_min = {deg(delta_min):.3f} deg")
print(f"distance between minima (not converged in cutoff) = {2*deg(delta_min):.3f} deg")
print(f"side minimum (not converged in cutoff) at {B_high:.0f} T: s = {s_high:.3f},"
      f" delta_min = {deg(s_high*delta_lead):.3f} deg")
print(f"s_star for small orbits alone (max of s^2 A) = {clean:.3f}")
for w, s_value in zip(cal_omega, cal_s):
    print(f"calibration at t/2 (not converged in cutoff): Omega tau = {w:.1f}, s_star = {s_value:.3f}")
print(f"first estimate of t (s_star = 1) = {t_first:.3f} meV")
print(f"s_star after iteration = {s_star:.3f}")
print(f"extracted t = {t_found:.3f} meV, bandwidth = {4*t_found:.2f} meV")
print(f"deviation of extracted t with shared cutoff (not its accuracy) = {100*(t_found/t_meV-1):.2f} %")
print(f"basis enlargement shifts rho_zz at the test tilt by {100*basis_shift:.3f} %")
print(f"using 1/sigma_zz for rho_zz: error {100*shortcut:.2f} %")
print(f"quantum levels in small orbits: {levels_zero:.1f} at delta = 0,"
      f" {levels_min:.1f} at minimum")
print(f"hbar Omega = {quantum:.3f} meV, hbar/tau = {const.hbar/tau/meV:.3f} meV")
print(f"thermal damping of level oscillations for field along the layers at {temperature} K = {damping:.2e}")
print(f"Zeeman shift mu_B B = {zeeman:.2f} meV = {100*zeeman/EF:.2f} % of EF")
print(f"20 % heavier mass along B shifts delta_c by {100*mass_shift:.1f} %")
print("checks complete")
```

Output:

```
layer spacing c = 1.50 nm
Fermi radius kF = 3.00 1/nm, kF c = 4.50
mass = 2.0 m_e, EF = 171.4 meV
hopping t = 1.50 meV, bandwidth 4t = 6.0 meV
t/EF = 0.00875, eta = 0.01750
tau = 6.0 ps, B = 30 T, omega_c tau = 15.83
Omega tau = 6.66
delta_c, t kF c/EF = 0.03937 rad = 2.256 deg
delta_c, exact formula = 2.2547 deg
delta_c, found on surface = 2.2547 deg
full range 2 delta_c = 4.511 deg
strong warping eta = 0.6: formula 54.90 deg, found 54.90 deg
weak-warping sigma_zz/sigma_0: solver 0.09207, Bessel 0.09207
test tilt s = 0.6: delta = 1.353 deg
  sigma_zz/sigma_0: solver 0.02189, orbits 0.02151
  surface on small orbits: counted 1.93 %, pendulum 1.87 %
  mean vz/vx on small orbits 0.02360, tan(delta) 0.02363
  share of sigma_zz from small orbits = 65.3 %
  sigma_zz/sigma_0 without them = 0.00747
  sigma_zz/sigma_0 at s = 1.4 = 0.01550
rho_zz/rho_0 at delta = 0: 251.17
rho_zz/rho_0 at the side minimum: 43.20
rho_zz/rho_0 at s = 1.4: 64.30
side minimum (not converged in cutoff) at 30 T: s = 0.698, delta_min = 1.575 deg
distance between minima (not converged in cutoff) = 3.149 deg
side minimum (not converged in cutoff) at 45 T: s = 0.694, delta_min = 1.565 deg
s_star for small orbits alone (max of s^2 A) = 0.598
calibration at t/2 (not converged in cutoff): Omega tau = 5.0, s_star = 0.701
calibration at t/2 (not converged in cutoff): Omega tau = 7.5, s_star = 0.698
first estimate of t (s_star = 1) = 1.047 meV
s_star after iteration = 0.699
extracted t = 1.499 meV, bandwidth = 5.99 meV
deviation of extracted t with shared cutoff (not its accuracy) = -0.08 %
basis enlargement shifts rho_zz at the test tilt by 0.476 %
using 1/sigma_zz for rho_zz: error 0.75 %
quantum levels in small orbits: 10.5 at delta = 0, 1.8 at minimum
hbar Omega = 0.731 meV, hbar/tau = 0.110 meV
thermal damping of level oscillations for field along the layers at 4.2 K = 1.11e-03
Zeeman shift mu_B B = 1.74 meV = 1.01 % of EF
20 % heavier mass along B shifts delta_c by 9.5 %
checks complete
```
